# The Rate Window of a Double-Boxcar Deep-Level Transient Measurement: a numerical check

```python
"""Double-boxcar deep-level transient signal.
Result under test: S(e) = exp(-e*t1) - exp(-e*t2) has one maximum,
at e = ln(t2/t1)/(t2-t1), about 256 per second for t1=1 ms, t2=10 ms.
e: emission rate; t1, t2: sampling times after the filling pulse.
The example is a model acceptor trap in an n-type germanium diode.
Internal quantities are SI, except energies with names ending in _eV;
depth x is in units of depletion width.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, k, hbar, m0 = const.e, const.k, const.hbar, const.m_e
t1, t2 = 1e-3, 10e-3


def signal(rate, a=t1, b=t2):
    return np.exp(-rate * a) - np.exp(-rate * b)


def peak_rate(function):
    """Locate the maximum over rate by direct search."""
    found = minimize_scalar(lambda y: -function(np.exp(y)),
                            bounds=(np.log(10), np.log(1e4)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x)


def formula_rate(a, b):
    return np.log(b / a) / (b - a)


# --- Peak of the signal, from the rate equation itself ---
def integrated_signal(rate):
    options = dict(method="DOP853", rtol=1e-11, atol=1e-13)
    first = solve_ivp(lambda t, n: -rate * n, (0, t1), [1.0], **options)
    n1 = first.y[0, -1]
    second = solve_ivp(lambda t, n: -rate * n, (t1, t2), [n1], **options)
    return n1 - second.y[0, -1]


e_star = formula_rate(t1, t2)
e_ode = peak_rate(integrated_signal)
assert abs(e_ode / e_star - 1) < 1e-4
assert round(e_ode) == 256
for a, b in [(2e-3, 5e-3), (0.5e-3, 50e-3), (3e-3, 4e-3)]:
    found = peak_rate(lambda rate: signal(rate, a, b))
    assert abs(found / formula_rate(a, b) - 1) < 1e-5

# One maximum only: the slope changes sign once over a wide range
slopes = np.sign(np.diff(signal(np.geomspace(0.1, 2e4, 4000))))
assert slopes[0] > 0 and slopes[-1] < 0
assert np.count_nonzero(np.diff(slopes)) == 1

ratio = t2 / t1
height = ratio ** (-1 / (ratio - 1)) * (1 - 1 / ratio)
assert abs(integrated_signal(e_ode) - height) < 1e-8
step = 0.5
curvature_numeric = (signal(e_star + step) - 2 * signal(e_star)
                     + signal(e_star - step)) / step**2
curvature = -t1 * (t2 - t1) * np.exp(-e_star * t1)
assert abs(curvature_numeric / curvature - 1) < 1e-4

# --- Germanium diode: rough material inputs, round model parameters ---
m_long, m_trans, valleys = 1.6 * m0, 0.08 * m0, 4
m_valley = (m_long * m_trans**2) ** (1 / 3)
eps_r, gap_eV, breakdown = 16.0, 0.70, 1e7
depth_eV, sigma = 0.25, 1e-19
doping, traps = 1e20, 1e18
bias, built_in, area = 5.0, 0.5, 1e-6
gate_width, donor_eV = 0.2e-3, 0.010
eps = eps_r * const.epsilon_0
E_trap = depth_eV * q


def band_density(T):
    return 2 * valleys * (m_valley * k * T / (2 * np.pi * hbar**2)) ** 1.5


def speed(T):
    return np.sqrt(8 * k * T / (np.pi * m_valley))


def emission(T):
    return sigma * speed(T) * band_density(T) * np.exp(-E_trap / (k * T))


V_total = bias + built_in
width = np.sqrt(2 * eps * V_total / (q * doping))
field_max = 2 * V_total / width
capacitance = eps * area / width

# Gauss-Legendre nodes on the interval from 0 to 1
raw_nodes, raw_weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (raw_nodes + 1) / 2, raw_weights / 2


def enhancement(T, field):
    """Semiclassical estimate of thermally assisted tunnelling.

    Short-range well; reliable only for K well below 1. At the largest
    field here K is about 3, and exact band states in the same field
    give a factor of only about 1.02, so this estimate, and the peak
    shift found from it, are probably far too large.
    """
    m_tunnel = 3 / (1 / m_long + 2 / m_trans)  # field along a cube axis
    field = np.atleast_1d(field)
    K = 4 * np.sqrt(2 * m_tunnel) * (k * T)**1.5 / (3 * hbar * q * field)
    top = E_trap / (k * T)
    u = top * nodes**3
    jacobian = 3 * top * nodes**2 * weights
    return 1 + np.exp(u - K[:, None] * u**1.5) @ jacobian


def filled_zone(T):
    """Limits of the depth range whose traps fill and then empty."""
    fermi_above_trap = E_trap - k * T * np.log(band_density(T) / doping)
    edge = np.sqrt(fermi_above_trap / (q * V_total))
    return np.sqrt(built_in / V_total) - edge, 1 - edge


def spectrum(T, factor=1.0, edge=False, tunnel=False):
    low, high = filled_zone(T) if edge else (0.0, 1.0)
    x = low + (high - low) * nodes
    rates = factor * emission(T) * np.ones_like(x)
    if tunnel:
        rates = rates * enhancement(T, field_max * (1 - x))
    return np.sum((high - low) * weights * 2 * x * signal(rates))


def peak_temperature(**options):
    found = minimize_scalar(lambda T: -spectrum(T, **options),
                            bounds=(100, 200), method="bounded",
                            options={"xatol": 1e-8})
    return found.x


T_peak = peak_temperature()
assert abs(emission(T_peak) / e_star - 1) < 1e-4
log_slope = (E_trap / (k * T_peak) + 2) / T_peak
log_slope_numeric = np.log(emission(T_peak + 0.01)
                           / emission(T_peak - 0.01)) / 0.02
assert abs(log_slope_numeric / log_slope - 1) < 1e-5

# Emission law from equilibrium occupancies and a Fermi-Dirac integral
kT = k * T_peak
fermi = -kT * np.log(band_density(T_peak) / doping)
state_factor = valleys / (2 * np.pi**2) * (2 * m_valley / hbar**2)**1.5
electrons = state_factor * kT**1.5 * quad(
    lambda u: np.sqrt(u) / (1 + np.exp(u - fermi / kT)), 0, 60)[0]
occupied = 1 / (1 + np.exp((-E_trap - fermi) / kT))
balanced = (sigma * speed(T_peak) * electrons
            * (1 - occupied) / occupied)
assert abs(balanced / emission(T_peak) - 1) < 1e-3

# Capacitance law, by solving the depletion condition with filled traps
trap_ratio = traps / doping


def solved_capacitance_change(low, high):
    def voltage_error(s):
        background = quad(lambda x: x, 0, s)[0]
        filled = quad(lambda x: trap_ratio * x, low, min(high, s))[0]
        return background - filled - 0.5
    return 1 / brentq(voltage_error, 0.9, 1.2, xtol=1e-13) - 1


zone = filled_zone(T_peak)
for low, high in [(0.0, 1.0), zone]:
    linear = -trap_ratio * (high**2 - low**2) / 2
    solved = solved_capacitance_change(low, high)
    assert abs(solved / linear - 1) < 0.02  # linear in trap_ratio = 0.01

# --- Size of neglected effects ---
e_dense = peak_rate(lambda r: np.sqrt(1 - trap_ratio * np.exp(-r * t2))
                    - np.sqrt(1 - trap_ratio * np.exp(-r * t1)))


def gated_signal(rate):
    def average(t):
        start, stop = t - gate_width / 2, t + gate_width / 2
        return ((np.exp(-rate * start) - np.exp(-rate * stop))
                / (rate * gate_width))
    return average(t1) - average(t2)


e_gate = peak_rate(gated_signal)
T_edge = peak_temperature(edge=True)
T_tunnel = peak_temperature(edge=True, tunnel=True)
boost = enhancement(T_peak, field_max)[0]
m_tun = 3 / (1 / m_long + 2 / m_trans)
K_max = 4 * np.sqrt(2 * m_tun) * kT**1.5 / (3 * hbar * q * field_max)
boost_quad = 1 + quad(lambda u: np.exp(u - K_max * u**1.5),
                      0, E_trap / kT)[0]
assert abs(boost / boost_quad - 1) < 1e-5
assert T_tunnel < T_edge

speed_ratio = np.sqrt(m_valley) * quad(
    lambda c: np.sqrt(c**2 / m_long + (1 - c**2) / m_trans), 0, 1)[0]
random = np.random.default_rng(4).normal(size=(300000, 3))
velocities = random * np.sqrt(kT / np.array([m_long, m_trans, m_trans]))
sampled_speed = np.linalg.norm(velocities, axis=1).mean()
assert abs(sampled_speed / (speed_ratio * speed(T_peak)) - 1) < 0.01
T_speed = peak_temperature(factor=speed_ratio)
T_double = peak_temperature(factor=2.0)

# Hole capture cross-section taken as 100 times that for electrons
hole_factor = 100.0
hole_ratio = hole_factor * np.exp(-(gap_eV - 2 * depth_eV) * q / kT)
donor_constant = band_density(T_peak) / 2 * np.exp(-donor_eV * q / kT)
free = 2 * doping / (1 + np.sqrt(1 + 4 * doping / donor_constant))
neutral_fraction = free / (free + donor_constant)
fill_time = 1 / (sigma * speed(T_peak) * doping)
assert hole_ratio < 1e-3 and neutral_fraction < 1e-2
assert field_max < breakdown

ideal_signal = capacitance * trap_ratio / 2 * height
edge_factor = zone[1]**2 - zone[0]**2

print(f"sampling times: {t1*1e3:.0f} and {t2*1e3:.0f} ms")
print(f"peak rate, formula: {e_star:.2f} 1/s")
print(f"peak rate, integrated rate equation: {e_ode:.2f} 1/s")
print(f"time constant at peak: {1e3/e_star:.3f} ms")
print(f"remaining fraction at t1: {np.exp(-e_star*t1):.4f}")
print(f"remaining fraction at t2: {np.exp(-e_star*t2):.4f}")
print(f"peak normalised signal: {height:.4f}")
print(f"curvature at peak: {curvature:.3e} s^2")
for rate in (100, 200, 300, 600):
    print(f"normalised signal at {rate} 1/s: {signal(rate):.4f}")
print(f"Ge masses, long and trans: {m_long/m0:.2f}, {m_trans/m0:.2f} m0")
print(f"Ge valley density mass: {m_valley/m0:.4f} m0; valleys: {valleys}")
print(f"Ge relative permittivity: {eps_r:.0f}; gap: {gap_eV:.2f} eV")
print(f"trap depth: {depth_eV:.2f} eV")
print(f"electron cross-section: {sigma*1e4:.1e} cm^2")
print(f"net doping: {doping/1e6:.1e} cm^-3")
print(f"trap density: {traps/1e6:.1e} cm^-3")
print(f"reverse bias: {bias:.1f} V; built-in: {built_in:.1f} V")
print(f"diode area: {area*1e6:.1f} mm^2")
print(f"peak temperature: {T_peak:.2f} K")
print(f"thermal energy at peak: {kT/q*1e3:.3f} meV")
print(f"thermal speed at peak: {speed(T_peak)*100:.3e} cm/s")
print(f"band density at peak: {band_density(T_peak)/1e6:.3e} cm^-3")
print(f"emission rate at that temperature: {emission(T_peak):.2f} 1/s")
print(f"relative rate slope: {100*log_slope:.2f} % per K")
print(f"depletion width: {width*1e6:.2f} um")
print(f"largest field: {field_max/1e5:.2f} kV/cm")
print(f"rough breakdown field: {breakdown/1e5:.0f} kV/cm")
print(f"reverse-bias capacitance: {capacitance*1e12:.2f} pF")
print(f"ideal peak signal: {ideal_signal*1e15:.1f} fF")
print(f"active zone: {zone[0]:.3f} to {zone[1]:.3f} widths")
print(f"edge-zone amplitude factor: {edge_factor:.3f}")
print(f"edge-corrected signal: {ideal_signal*edge_factor*1e15:.1f} fF")
print(f"finite trap density, rate shift: {e_dense-e_star:+.3f} 1/s")
print(f"gate width: {gate_width*1e3:.1f} ms")
print(f"finite gate, rate shift: {e_gate-e_star:+.3f} 1/s")
print(f"sharp edge zone without recapture, peak shift: {T_edge-T_peak:+.3f} K")
print(f"semiclassical tunnelling factor at largest field (likely too large): {boost:.2f}")
print(f"sharp edge and semiclassical tunnelling (likely too large), peak shift: {T_tunnel-T_peak:+.2f} K")
print(f"zero-field rate at shifted peak: {emission(T_tunnel):.1f} 1/s")
print(f"anisotropic mean-speed factor: {speed_ratio:.3f}")
print(f"anisotropic speed, peak shift: {T_speed-T_peak:+.2f} K")
print(f"degeneracy factor two, peak shift: {T_double-T_peak:+.2f} K")
print(f"assumed hole/electron cross-section ratio: {hole_factor:.0f}")
print(f"hole/electron emission ratio: {hole_ratio:.1e}")
print(f"shallow donor depth: {donor_eV*1e3:.0f} meV")
print(f"neutral donor fraction: {neutral_fraction:.1e}")
print(f"trap filling time in neutral material (far longer near the shallow zone limit): {fill_time*1e6:.3f} us")
print("all good")
```

Printed output:

```
sampling times: 1 and 10 ms
peak rate, formula: 255.84 1/s
peak rate, integrated rate equation: 255.84 1/s
time constant at peak: 3.909 ms
remaining fraction at t1: 0.7743
remaining fraction at t2: 0.0774
peak normalised signal: 0.6968
curvature at peak: -6.968e-06 s^2
normalised signal at 100 1/s: 0.5370
normalised signal at 200 1/s: 0.6834
normalised signal at 300 1/s: 0.6910
normalised signal at 600 1/s: 0.5463
Ge masses, long and trans: 1.60, 0.08 m0
Ge valley density mass: 0.2172 m0; valleys: 4
Ge relative permittivity: 16; gap: 0.70 eV
trap depth: 0.25 eV
electron cross-section: 1.0e-15 cm^2
net doping: 1.0e+14 cm^-3
trap density: 1.0e+12 cm^-3
reverse bias: 5.0 V; built-in: 0.5 V
diode area: 1.0 mm^2
peak temperature: 150.64 K
thermal energy at peak: 12.981 meV
thermal speed at peak: 1.636e+07 cm/s
band density at peak: 3.614e+18 cm^-3
emission rate at that temperature: 255.84 1/s
relative rate slope: 14.11 % per K
depletion width: 9.86 um
largest field: 11.15 kV/cm
rough breakdown field: 100 kV/cm
reverse-bias capacitance: 14.36 pF
ideal peak signal: 50.0 fF
active zone: 0.158 to 0.856 widths
edge-zone amplitude factor: 0.708
edge-corrected signal: 35.4 fF
finite trap density, rate shift: -0.389 1/s
gate width: 0.2 ms
finite gate, rate shift: +0.085 1/s
sharp edge zone without recapture, peak shift: +0.099 K
semiclassical tunnelling factor at largest field (likely too large): 1.60
sharp edge and semiclassical tunnelling (likely too large), peak shift: -1.64 K
zero-field rate at shifted peak: 202.4 1/s
anisotropic mean-speed factor: 1.321
anisotropic speed, peak shift: -1.95 K
degeneracy factor two, peak shift: -4.76 K
assumed hole/electron cross-section ratio: 100
hole/electron emission ratio: 2.0e-05
shallow donor depth: 10 meV
neutral donor fraction: 1.2e-04
trap filling time in neutral material (far longer near the shallow zone limit): 0.611 us
all good
```
